# Bound and Free Polarizabilities of a Doped Monolayer Add in the RPA

## Two equal responses

Take a thin sheet in vacuum and look at one wavevector. Its bound electrons answer a potential $\phi$ in the sheet by producing an induced potential $-a\phi$, and its mobile carriers produce $-b\phi$. Choose $a=b=1$.

Alone, each response gives a dielectric function of 2: an external potential of 2 units leaves a total of 1, because $1=2-1$. It is tempting to multiply the two and expect $2\times2=4$ when both are present.

Test this with a total potential of 1. The bound electrons respond to that total and contribute $-1$. The carriers respond to the same total and contribute $-1$. Hence

$$1=\phi_{\rm ext}-1-1,\qquad \phi_{\rm ext}=3 .$$

The dielectric function is 3. An external potential of 4 would need a further induced $-1$, and no charge in the sheet supplies it. For general $a$ and $b$ the balance gives $1+a+b$, whereas the product $(1+a)(1+b)$ contains an extra $ab$.

The same happens when the responses come from quantum states. Consider a square lattice of $24\times24$ cells with two orbitals per cell and the Bloch Hamiltonian

$$\sin k_x\,\sigma_x+\sin k_y\,\sigma_y+\left[0.5+0.5(2-\cos k_x-\cos k_y)\right]\sigma_z ,$$

where the $\sigma$ are Pauli matrices. Set the chemical potential to 0.9, inside the upper band, and the thermal energy to 0.1. Apply a weak cosine potential with three periods across the lattice, and let the induced density of that wavelength act back with interaction strength 20. Diagonalizing the perturbed Hamiltonian until potential and density agree gives $\phi_{\rm ext}/\phi=4.0025$. The interband and intraband responses, computed separately from the unperturbed states, are $a=0.3206$ and $b=2.6819$. Their sum gives $1+a+b=4.0025$; the product gives 4.862.

## The general statement

Let a monolayer lie between half-spaces of relative permittivity $\epsilon_1$ and $\epsilon_2$, with $\kappa=(\epsilon_1+\epsilon_2)/2$. Let $\alpha$ be the in-plane sheet polarizability of its bound electrons (dipole per area divided by field) and $r_0=\alpha/(2\epsilon_0)$ the Keldysh length. Let $\Pi(q)>0$ be the static polarizability of the carriers: a potential energy $u$ changes their density by $-\Pi u$. Define $q_s(q)=e^2\Pi(q)/(2\epsilon_0)$. In the random-phase approximation (RPA), for a sheet much thinner than $1/q$, without in-plane local fields, and for $q$ small enough that the bound electrons' density response is proportional to $q^2$,

$$\boxed{\;\epsilon(q)=\kappa+r_0q+\frac{q_s(q)}{q}\;}\qquad W(q)=\frac{e^2}{2\epsilon_0\,q\,\epsilon(q)} .$$

Here $W$ is the screened interaction. Multiplying the Keldysh function by the carriers' function gives instead

$$(\kappa+r_0q)\left(1+\frac{q_s}{\kappa q}\right)=\epsilon(q)+\frac{r_0q_s}{\kappa}.$$

**Proof.** First find the potential of a sheet charge $\rho$ of wavevector $q$. Outside the sheet the potential is $\phi e^{-q|z|}$. The jump in the normal displacement is $\epsilon_0(\epsilon_1+\epsilon_2)q\phi=\rho$, so $\phi=\rho/(2\epsilon_0\kappa q)$. Two electrons in the sheet therefore interact through $V=e^2/(2\epsilon_0\kappa q)$.

Next find the density response. In the RPA, electrons respond as independent particles to the total potential energy $U=u\,e^{i\mathbf q\cdot\mathbf r}$. Let $E_i$ and $f_i$ be the energies and occupations of the unperturbed states. A static density matrix commutes with the Hamiltonian, which to first order means

$$(E_i-E_j)\,\delta\rho_{ij}=(f_i-f_j)\,U_{ij}.$$

Projecting the density on the same wave, over an area $A$, gives $\delta n=-\Pi_{\rm tot}u$ with

$$\Pi_{\rm tot}=-\frac1A\sum_{ij}\left|\langle i|e^{i\mathbf q\cdot\mathbf r}|j\rangle\right|^2\frac{f_i-f_j}{E_i-E_j}.$$

For equal energies the quotient means its limit, $f'(E)$. Each pair of states lies either in different bands or in the same band, so the sum splits without remainder: $\Pi_{\rm tot}=\Pi_{\rm inter}+\Pi$.

For interband pairs the matrix element vanishes at $q=0$ by orthogonality and at first grows as $q$, so $\Pi_{\rm inter}\propto q^2$ to leading order at small $q$, the range assumed here. The coefficient follows from electrostatics. A potential $\phi$ has the field $-i\mathbf q\phi$, the polarization is $-i\mathbf q\alpha\phi$, and the bound charge, minus its divergence, is $-\alpha q^2\phi$. In terms of $\Pi_{\rm inter}$ this charge is $-e^2\Pi_{\rm inter}\phi$. Thus $e^2\Pi_{\rm inter}=\alpha q^2$.

Finally, close the loop: $u=u_{\rm ext}+V\delta n=u_{\rm ext}-V(\Pi_{\rm inter}+\Pi)u$. Therefore

$$\epsilon=\kappa\frac{u_{\rm ext}}{u}=\kappa+\frac{e^2}{2\epsilon_0q}\left(\frac{\alpha q^2}{e^2}+\Pi\right)=\kappa+r_0q+\frac{q_s}{q}.\qquad\blacksquare$$

A product can be right. If the carriers' factor is built with the interaction already screened by the bound electrons, then

$$(\kappa+r_0q)\left[1+\frac{q_s}{q(\kappa+r_0q)}\right]=\kappa+r_0q+\frac{q_s}{q}.$$

The fault lies in a second factor that ignores $r_0$.

The series in $a=r_0q/\kappa$ and $b=q_s/(\kappa q)$ shows what is lost. For $a+b<1$, $1/(1+a+b)=\sum_n(-1)^n(a+b)^n$. A term with $i$ factors $a$ and $j$ factors $b$ occurs $(i+j)!/(i!\,j!)$ times, once for each order in which bound and free charges polarize one another. The product series $\sum_{ij}(-a)^i(-b)^j$ keeps one order. With two of each kind, it counts one sequence in place of six.

## How large the error is

Since $r_0q_s/\kappa=\kappa ab$ and $\epsilon=\kappa(1+a+b)$, the product exceeds the correct function by the fraction

$$x=\frac{ab}{1+a+b}.$$

If carriers dominate, $b\gg1+a$, then $x\to a=r_0q/\kappa$. In this limit the correct interaction is $W\to1/\Pi$, independent of $r_0$, and the product makes it too small by the factor $1+r_0q/\kappa$. Without bound polarization or without carriers, $x=0$.

For constant $q_s$, $ab=c^2$ with $c^2=r_0q_s/\kappa^2$. Since $a+b\ge2\sqrt{ab}=2c$, the largest excess is $c^2/(1+2c)$, reached at $a=b$, that is, at $q=\sqrt{q_s/r_0}$.

To put numbers in, the carriers' $\Pi$ is needed at finite temperature. Take a parabolic band of mass $m$ and spin-valley degeneracy $g$. In the pair sum the $f_i$ and $f_j$ terms are equal after relabelling, so, with a principal value,

$$\Pi=2g\int\!\frac{d^2k}{(2\pi)^2}\frac{f_k}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}}
=\frac{2gm}{\pi\hbar^2}\int_0^\infty\!k\,dk\,f_k\,I(k),$$

where $I$ is the angular average of $1/(q^2+2kq\cos\varphi)$. The substitution $w=\tan(\varphi/2)$ gives

$$I=\frac1\pi\int_{-\infty}^{\infty}\frac{dw}{q^2+2kq+(q^2-2kq)w^2}.$$

For $2k<q$ this is $1/(q\sqrt{q^2-4k^2})$. For $2k>q$ the principal value is zero, because the primitive, a logarithm, has equal values at both ends. Setting $k=\tfrac q2\sqrt{1-t^2}$ turns $k\,dk\,I$ into $dt/4$, with $t$ running from 0 to 1, and

$$\Pi(q)=D\int_0^1\!dt\,f\!\left(\frac{\hbar^2q^2(1-t^2)}{8m}\right),\qquad D=\frac{gm}{2\pi\hbar^2}.$$

Choose rough values for n-type monolayer MoS$_2$ on SiO$_2$ with air above: $m=0.5$ electron masses, $g=4$, $r_0=4$ nm, permittivities 3.9 and 1, carrier density $n=10^{13}$ cm$^{-2}=0.1$ nm$^{-2}$, and 300 K. Then $\kappa=2.45$, $D=4.177$ eV$^{-1}$nm$^{-2}$ and $k_BT=25.85$ meV. The density condition $n=Dk_BT\ln(1+e^{\mu/k_BT})$ puts the chemical potential $\mu$ at 10.9 meV above the band edge.

With $e^2/(2\epsilon_0)=9.048$ eV nm, $q_s(0)$ is 22.8 nm$^{-1}$, against 37.8 nm$^{-1}$ at zero temperature. Quadrature gives $q_s=18.24$ nm$^{-1}$ at $q=1$ nm$^{-1}$, so there

$$\epsilon=2.45+4.00+18.24=24.69,\qquad \frac{r_0q_s}{\kappa}=\frac{4\times18.24}{2.45}=29.78 .$$

The spurious term is larger than the whole RPA result.

Here and below, "correct" means correct within the RPA, which is not quantitatively reliable for this layer. The ratio of carrier spacing to effective Bohr radius, $r_s=1/(a^*\sqrt{\pi n})$ with $a^*=0.0529\,\kappa/0.5$ nm, is about 6.9, whereas the RPA is controlled only for small $r_s$. First-order exchange, with the interaction screened by $\kappa+r_0q$ but not by the carriers, would add about $-0.7$ eV nm$^2$ to $1/\Pi(0)=0.40$ eV nm$^2$. The numbers therefore compare two formulas within one model; they are not predictions of the screening in real MoS$_2$.

| $q$ (nm$^{-1}$) | $\epsilon$, sum | $\epsilon$, product | ratio |
|---|---|---|---|
| 0.1 | 230.6 | 267.8 | 1.16 |
| 0.3 | 78.4 | 115.0 | 1.47 |
| 1.0 | 24.7 | 54.5 | 2.21 |

The strong-screening estimate $1+r_0q/\kappa$ gives 1.16, 1.49 and 2.63. It fails gradually as $q_s/q$ ceases to dominate. At 1 nm$^{-1}$, $W$ falls from 0.366 to 0.166 eV nm$^2$.

The excess $x$ increases with $b$, and $\Pi(q)\le\Pi(0)$, so the constant-$q_s$ maximum taken at $q_s(0)$ is an upper bound. An excess below 10% is guaranteed if $c^2/(1+2c)<0.1$, or $c<0.432$. For this layer at 300 K that means $q_s(0)<0.28$ nm$^{-1}$. Since $\Pi(0)=Df(0)=D(1-e^{-n/Dk_BT})$, the guarantee holds for densities below about $8\times10^{10}$ cm$^{-2}$.

## Consequence for impurity scattering

Put $n_i=10^{12}$ cm$^{-2}$ uncorrelated charged impurities in the layer plane, and hold everything but the screening function fixed. In the Born approximation, Fermi's golden rule with the current-loss factor $1-\cos\theta$ reads

$$\frac1\tau=\frac{2\pi}{\hbar}n_i\int\!\frac{d^2k'}{(2\pi)^2}W^2(1-\cos\theta)\,\delta(E_{k'}-E_k).$$

The radial integral of the delta function gives $m/(2\pi\hbar^2)$, so

$$\frac\hbar\tau=\frac{n_im}{\hbar^2}\left\langle W^2(1-\cos\theta)\right\rangle_\theta,\qquad q=2k\sin\frac\theta2 .$$

The mobility is $e\langle\tau\rangle/m$, averaged over energy with weight $E(-f')$. Numerical integration gives 313 cm$^2$/Vs with the sum and 1272 cm$^2$/Vs with the product, a factor of 4.1.

A limit gives the scale. For strong screening at zero temperature $W=1/D$, and the mobility becomes $e\hbar^3D^2/(n_im^2)=eg^2/(4\pi^2\hbar n_i)=616$ cm$^2$/Vs, free of $r_0$, $\kappa$ and $m$. Keeping $\kappa q+r_0q^2$, the sum gives 826 cm$^2$/Vs at zero temperature. The value at 300 K is lower for two reasons of similar size. Thermal smearing lowers $\Pi(0)$, so that $W(0)=9.048/22.82=0.40$ eV nm$^2$ against $1/D=0.24$ eV nm$^2$, and hot carriers scatter through large $q$, where $\Pi(q)$ has fallen further. At 300 K the sum gives 1140 cm$^2$/Vs with $\Pi=D$, 567 with $\Pi$ fixed at $\Pi(0)$, and 313 with the full $\Pi(q)$.

The Born approximation is itself poor here. Beyond it, each partial wave $l$ acquires a phase shift $\delta_l$, and the differential cross-section (a length in two dimensions) is $\frac{2}{\pi k}|\sum_l e^{il\theta}e^{i\delta_l}\sin\delta_l|^2$. Weighting by $1-\cos\theta$ leaves products of equal and neighbouring $l$. These combine through $\sin^2\!A+\sin^2\!B-2\sin A\sin B\cos(A-B)=\sin^2(A-B)$ into

$$\frac\hbar\tau=\frac{4\hbar^2n_i}{m}\sum_{l\ge0}\sin^2(\delta_l-\delta_{l+1}).$$

I solved the scattering integral equation numerically for $\delta_l$ at 65 meV, the mean energy in the mobility average. With the correct screening, the full rate is 0.67 of the Born rate for attractive impurities and 0.26 for repulsive ones. The sum-to-product ratio of rates, 4.5 in the Born approximation at this energy, becomes 1.7 and 3.0. At this energy the product still underestimates scattering for both signs, but by less than the Born approximation suggests. The ordering is not general: near 5 meV the ratios are about 0.75 and 1.0. Averaged over energy, the mobility factor of 4.1 becomes about 1.6 for attractive and 2.5 for repulsive impurities.

## What the simple sum leaves out

The additivity of pairs does not make the two parts independent of doping. Carriers block some interband transitions, and states within a band do not overlap perfectly. A massive Dirac band shows the size. Let its half-gap be $\Delta$ and its energy $E=\sqrt{\Delta^2+s^2k^2}$, with $s^2=\Delta\hbar^2/m$ to match the band-edge mass.

With $E'$ the energy at $\mathbf k'=\mathbf k+\mathbf q$ and $X=\Delta^2+s^2\mathbf k\cdot\mathbf k'$, the squared overlaps with the upper and lower bands are $\frac12(1\pm X/EE')$. Summed over both final bands, an occupied upper-band state contributes

$$\frac{1+X/EE'}{2(E'-E)}-\frac{1-X/EE'}{2(E'+E)}=\frac{E+X/E}{E'^2-E^2}=\frac{2E+s^2\mathbf k\cdot\mathbf q/E}{s^2(2\mathbf k\cdot\mathbf q+q^2)} .$$

Its angular average is $(2E/s^2-q^2/2E)\,I+1/(2E)$. At zero temperature and for $q<2k_F$, where $k_F$ is the Fermi wavevector, use $k\,dk\,I=dt/4$ in the first part and $k\,dk=E\,dE/s^2$ in the second. With $\mu$ now measured from midgap, the change of $\Pi_{\rm tot}$ on doping is, to order $q^2$,

$$\frac g\pi\left[\frac{\Delta}{2s^2}+\frac{q^2}{24\Delta}-\frac{q^2}{8\Delta}+\frac{\mu-\Delta}{2s^2}\right]
=D\,\frac{\mu}{\Delta}-\frac{g\,q^2}{12\pi\Delta}.$$

The parabolic band gives $D$ alone. For a rough gap of 1.8 eV, the $q^2$ term acts like a reduction of $r_0$ by 1.07 nm, while the first term raises $q_s$ by $37.8\times23.9/900=1.0$ nm$^{-1}$ (23.9 meV is the Fermi energy). Their effects on $\epsilon$ cancel near $q=\sqrt3\,k_F=0.97$ nm$^{-1}$. At 300 K and fixed density, numerical integration gives a net shift that rounds to 0.00 at 1 nm$^{-1}$. This is a cancellation near one wavevector; towards small $q$ the zero-temperature correction approaches 2.6% of $\epsilon$ (at the same density the Dirac Fermi energy is 23.6 meV).

Thickness changes $\epsilon$ little at the wavevector tested. A slab 0.65 nm thick, with in-plane permittivity $1+2r_0/(0.65\ \text{nm})$, an assumed out-of-plane permittivity of 6, and carriers and test charge spread as $\sin^2$ across it, gives $\epsilon=24.56$ at 1 nm$^{-1}$ from a numerical Poisson solution, 0.5% below the thin sheet. The shift grows with $q$: it is 4% at 2 nm$^{-1}$ (1% to 9% for out-of-plane permittivities from 10 down to 3), and with impurities spread in the same way the Born mobility falls from 313 to 297 cm$^2$/Vs.

Real MoS$_2$ transistors on oxide have room-temperature mobilities of very roughly tens of cm$^2$/Vs, well below the 313 cm$^2$/Vs of the model. One omission is phonons, which with the value assumed here do not close this gap alone. With an assumed phonon-limited mobility of 150 cm$^2$/Vs, combined with the impurity-limited value by adding inverse mobilities, the sum gives 101 and the product 134 cm$^2$/Vs. Phonons thus hide much of the screening error in the total mobility without removing it from the impurity part. Exchange and correlation among the carriers, impurities in the oxide, intervalley scattering, higher valleys and dynamic screening are not included, so these figures compare two screening formulas and do not predict a device.
